# Huzinaga-Cantu equation, level shifts and the inner nodes of valence orbitals: test program

```python
"""Huzinaga-Cantu equation and level-shift projector, tested on the Ga atom.

Result under test: a valence orbital v that makes the valence energy stationary
while orthogonal to frozen core orbitals c obeys
    (F - P F - F P) v = e v,      P = sum_c |c><c|,
and F + sum_c B_c |c><c| gives the same orbital up to a leak of order 1/B_c.
Orthogonality to 2p and 3p gives 4p two inner nodes; with a realistic potential
near the nucleus its <r^-3> and spin-orbit constant are retained.

F: one-electron operator; u(r): radial orbital, integral of u^2 dr = 1.
Vectors hold sqrt(quadrature weight)*u, so dot products are integrals.
Level: nonrelativistic, spherical, spin-restricted, exchange-only LDA.
Hartree atomic units throughout unless a printed label says otherwise.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi

Z, N_VALENCE = 31, 3
N_CORE = Z - N_VALENCE
TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100

# ---- Legendre-Lobatto grid mapped to 0 <= r <= R_MAX ----
DEGREE, SCALE, R_MAX = 140, 1.0, 40.0
beta = 2 * SCALE / R_MAX
x = np.concatenate(([-1.0], roots_jacobi(DEGREE - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(DEGREE, x)
wx = 2 / (DEGREE * (DEGREE + 1) * leg**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
D = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(D, 0.0)
D[0, 0] = -DEGREE * (DEGREE + 1) / 4
D[-1, -1] = DEGREE * (DEGREE + 1) / 4
r_all = SCALE * (1 + x) / (1 - x + beta)
jac = SCALE * (2 + beta) / (1 - x + beta)**2
r = r_all[1:-1]
w = (wx * jac)[1:-1]
s = np.sqrt(w)
stiffness = (D.T @ np.diag(wx / jac) @ D)[1:-1, 1:-1]
kinetic = 0.5 * stiffness / np.outer(s, s)
kinetic = 0.5 * (kinetic + kinetic.T)


def hamiltonian(l, potential):
    return kinetic + np.diag(l * (l + 1) / (2 * r**2) + potential)


def screening(sigma):
    """Hartree and exchange potentials of the radial density sigma."""
    part = np.linalg.solve(2 * kinetic, s * sigma / r) / s
    v_hartree = np.sum(w * sigma) / R_MAX + part / r
    v_exchange = -(3 * sigma / (4 * np.pi**2 * r**2))**(1 / 3)
    return v_hartree, v_exchange


def interpolate(vec, radii):
    radii = np.atleast_1d(radii)
    values = np.concatenate(([0.0], vec / s, [0.0]))
    xx = (radii * (1 + beta) - SCALE) / (radii + SCALE)
    q = 1 / leg[None, :] / (xx[:, None] - x[None, :])
    return (q @ values) / q.sum(axis=1)


def nodes(vec):
    """Radii of the sign changes of u between 0.002 and 15 bohr.

    Points below 1e-7 of the largest entry are skipped: in an exponentially
    small tail the computed sign is only rounding noise.
    """
    found = []
    significant = np.abs(vec) > 1e-7 * np.max(np.abs(vec))
    idx = np.where((r > 0.002) & (r < 15.0) & significant)[0]
    for i, j in zip(idx[:-1], idx[1:]):
        if vec[i] * vec[j] < 0:
            d = 1e-6 * (r[j] - r[i])
            found.append(brentq(lambda q: interpolate(vec, q)[0],
                                r[i] + d, r[j] - d))
    return found


def outer_positive(vec):
    return vec * np.sign(np.sum(vec * s * r))


def rayleigh(op, vec):
    return vec @ op @ vec / (vec @ vec)


# ---- all-electron reference atom ----
occupation = {0: [2, 2, 2, 2], 1: [6, 6, 1], 2: [10]}
V = -(1 + (Z - 1) * np.exp(-2 * r)) / r
for _ in range(250):
    states = {l: eigh(hamiltonian(l, V)) for l in occupation}
    sigma = sum(f * (states[l][1][:, k] / s)**2
                for l, fs in occupation.items() for k, f in enumerate(fs))
    v_h, v_x = screening(sigma)
    V_new = -Z / r + v_h + v_x
    change = np.max(np.abs(r * (V_new - V)))
    if change < 3e-8:
        break
    V = V + 0.3 * (V_new - V)
assert change < 1e-6
T_total = sum(f * rayleigh(hamiltonian(l, 0 * r), states[l][1][:, k])
              for l, fs in occupation.items() for k, f in enumerate(fs))
E_total = T_total + np.sum(w * sigma * (-Z / r + v_h / 2 + 0.75 * v_x))
assert abs(E_total + T_total) < 1e-5 * T_total  # virial theorem

H_ref = hamiltonian(1, V)
eps_p = states[1][0][:3]
core = {0: states[0][1][:, :3], 1: states[1][1][:, :2]}
ref4p = outer_positive(states[1][1][:, 2])
ref4s = states[0][1][:, 3]
assert [len(nodes(states[1][1][:, k])) for k in range(3)] == [0, 1, 2]
ref_nodes = nodes(ref4p)

# ---- spin-orbit operator xi = (alpha^2/2) S/r^3, with S = r^2 dV/dr ----
Q_all = np.concatenate(([Z], -r * V, [0.0]))
S = (Q_all - r_all * (D @ Q_all) / jac)[1:-1]
xi = 0.5 * fine_structure**2 * S / r**3


def inverse_cube(vec):
    return np.sum(vec**2 / r**3) / (vec @ vec)


def zeta(vec):
    return np.sum(vec**2 * xi) / (vec @ vec)


# force balance for l = 1: <dV/dr> = 2 <r^-3>
mean_force = np.sum(ref4p**2 * S / r**2)
assert abs(mean_force / (2 * inverse_cube(ref4p)) - 1) < 1e-4
# l.s = 1/2 and -1 for j = 3/2 and 1/2; weak coupling keeps r^-3 harmless
weak = 0.03
levels = [eigh(H_ref + np.diag(weak * ls * xi), eigvals_only=True)[2]
          for ls in (0.5, -1.0)]
slope = (levels[0] - levels[1]) / weak
assert abs(slope / (1.5 * zeta(ref4p)) - 1) < 0.01

# share of <r^-3> from inside the outermost node
gx, gw = np.polynomial.legendre.leggauss(80)
rad = 0.5 * ref_nodes[-1] * (gx + 1)
inside = np.sum(0.5 * ref_nodes[-1] * gw * interpolate(ref4p, rad)**2 / rad**3)
inner_share = inside / inverse_cube(ref4p)
assert inner_share > 0.9

# ---- threshold of the level shift when the core diagonalizes F ----
for kappa in (0.9, 1.0, 1.1):
    B = kappa * (eps_p[2] - eps_p[:2])
    e, vecs = eigh(H_ref + (core[1] * B) @ core[1].T)
    if kappa < 1:
        assert np.linalg.norm(core[1].T @ vecs[:, 0]) > 0.999
    elif kappa == 1:
        assert np.max(np.abs(e[:3] - eps_p[2])) < 1e-6
    else:
        assert abs(e[0] - eps_p[2]) < 1e-6
        assert abs(vecs[:, 0] @ ref4p) > 0.99999

# ---- node theorem on arbitrary functions made orthogonal to 2p and 3p ----
for decay in (0.5, 1.0, 2.0):
    trial = s * r**2 * np.exp(-decay * r)
    trial = trial - core[1] @ (core[1].T @ trial)
    assert len(nodes(trial)) >= 2

# ---- model core potential fitted to the reference core potential ----
sigma_v = 2 * (ref4s / s)**2 + (ref4p / s)**2
V_core = V - sum(screening(sigma_v))
exponents = 0.3 * 3.0**np.arange(9)
gauss = np.exp(-np.outer(r**2, exponents))
A_sum = N_CORE / N_VALENCE
target = -r * V_core / N_VALENCE - 1
tail = np.linalg.lstsq(gauss[:, 1:] - gauss[:, :1],
                       target - A_sum * gauss[:, 0], rcond=None)[0]
A = np.concatenate(([A_sum - tail.sum()], tail))
V_model = -N_VALENCE / r * (1 + gauss @ A)
fit_error = np.max(np.abs(r * (V_model - V_core)))


def huzinaga_cantu(F, C):
    PF = C @ (C.T @ F)
    return F - PF - PF.T


# ---- three-electron calculation with the Huzinaga-Cantu operator ----
v_val = sum(screening(sigma_v))
for _ in range(200):
    F = {l: hamiltonian(l, V_model + v_val) for l in (0, 1)}
    val = {l: eigh(huzinaga_cantu(F[l], core[l]))[1][:, 0] for l in (0, 1)}
    sigma_v = 2 * (val[0] / s)**2 + (val[1] / s)**2
    v_new = sum(screening(sigma_v))
    change = np.max(np.abs(r * (v_new - v_val)))
    if change < 3e-8:
        break
    v_val = v_val + 0.3 * (v_new - v_val)
assert change < 1e-6
mcp4p = outer_positive(val[1])
F1, C1 = F[1], core[1]
eps_hc = rayleigh(F1, mcp4p)
lam = C1.T @ (F1 @ mcp4p)


def valence_energy(cs, cp):
    sig = 2 * (cs / s)**2 + (cp / s)**2
    vh, vx = screening(sig)
    one = (2 * cs @ hamiltonian(0, V_model) @ cs
           + cp @ hamiltonian(1, V_model) @ cp)
    return one + np.sum(w * sig * (vh / 2 + 0.75 * vx))


def energy_slope(direction, t=1e-4):
    return (valence_energy(val[0], mcp4p + t * direction)
            - valence_energy(val[0], mcp4p - t * direction)) / (2 * t)


# stationary in allowed directions; slope 2*lambda along each core orbital
allowed = s * r**2 * np.exp(-r)
allowed -= C1 @ (C1.T @ allowed) + mcp4p * (mcp4p @ allowed)
allowed /= np.linalg.norm(allowed)
assert abs(energy_slope(allowed)) < 2e-6
for k in range(2):
    assert abs(energy_slope(C1[:, k]) - 2 * lam[k]) < 2e-6

# spectrum: valence block from an explicit orthogonal basis, core block flipped
free = null_space(C1.T)
block_v = np.linalg.eigvalsh(free.T @ F1 @ free)
block_c = -np.linalg.eigvalsh(C1.T @ F1 @ C1)
spectrum = np.linalg.eigvalsh(huzinaga_cantu(F1, C1))
assert np.allclose(spectrum, np.sort(np.concatenate((block_v, block_c))),
                   rtol=1e-8, atol=1e-6)
assert abs(block_v[0] - eps_hc) < 1e-6 and block_c.min() > eps_hc

# finite level shifts B_c = -factor*eps_c with cores that do not diagonalize F
shift_rows = []
for factor in (2, 20):
    B = -factor * eps_p[:2]
    shifted = F1 + (C1 * B) @ C1.T
    vec = outer_positive(eigh(shifted)[1][:, 0])
    leak = C1.T @ vec / (mcp4p @ vec)
    matrix = C1.T @ F1 @ C1 + np.diag(B) - eps_hc * np.eye(2)
    predicted = -np.linalg.solve(matrix, lam)
    error = rayleigh(shifted, vec) - eps_hc
    assert np.linalg.norm(leak - predicted) < 0.05 * np.linalg.norm(predicted)
    # additive term: rounding error of the large kinetic matrix
    assert abs(error - lam @ predicted) < 0.05 * abs(lam @ predicted) + 1e-8
    shift_rows.append((factor, B, leak, error, zeta(vec)))

assert len(nodes(mcp4p)) == 2
assert abs(eps_hc - eps_p[2]) < 0.01
assert abs(zeta(mcp4p) / zeta(ref4p) - 1) < 0.05

# ---- nodeless norm-conserving Kerker orbital: u = r^2 exp(p(r)) for r < rc ----
u = ref4p / s
ic = int(np.argmax(u))
rc = r[ic]
du = (D @ np.concatenate(([0.0], u, [0.0])) / jac)[1:-1]
log_d = du[ic] / u[ic]
curvature = 2 * (1 / rc**2 + V[ic] - eps_p[2])


def kerker_exponent(delta):
    rows = [[rc**2, rc**3, rc**4], [2 * rc, 3 * rc**2, 4 * rc**3],
            [2, 6 * rc, 12 * rc**2]]
    rhs = [np.log(u[ic] / rc**2) - delta, log_d - 2 / rc,
           curvature - log_d**2 + 2 / rc**2]
    return Polynomial([delta, 0, *np.linalg.solve(rows, rhs)])


def kerker_orbital(delta):
    out = ref4p.copy()
    core_zone = r < rc
    q = r[core_zone]
    out[core_zone] = s[core_zone] * q**2 * np.exp(kerker_exponent(delta)(q))
    return out


delta = brentq(lambda d: np.sum(kerker_orbital(d)**2) - 1, -30, 30)
pseudo = kerker_orbital(delta)
p = kerker_exponent(delta)
p1, p2 = p.deriv(), p.deriv(2)
V_ps = np.where(r < rc, eps_p[2] + 2 * p1(r) / r + (p1(r)**2 + p2(r)) / 2, V)
eps_ps = eigh(hamiltonian(1, V_ps), eigvals_only=True)[0]
# the kink of V_ps at rc limits the quadrature
assert abs(eps_ps - eps_p[2]) < 1e-3
assert len(nodes(pseudo)) == 0
assert inverse_cube(pseudo) < 0.3 * inverse_cube(ref4p)
restored = pseudo - C1 @ (C1.T @ pseudo)
restored /= np.linalg.norm(restored)
assert len(nodes(restored)) >= 2
assert inverse_cube(restored) > inverse_cube(pseudo)

# ---- numbers for the text ----
print(f"Ga: Z = {Z}, core electrons = {N_CORE}, valence = {N_VALENCE}")
print(f"grid: {len(r)} interior points, outer radius {R_MAX:.0f} bohr")
print(f"total energy = {E_total:.4f} hartree")
print(f"virial ratio -E/T = {-E_total / T_total:.7f}")
for name, e in zip(("2p", "3p", "4p"), eps_p):
    print(f"reference energy {name} = {e:.5f} hartree")
print("reference 4p nodes =", ", ".join(f"{q:.4f}" for q in ref_nodes), "bohr")
print(f"<dV/dr> for 4p = {mean_force:.5f} hartree/bohr")
print(f"share of <r^-3> inside outermost node = {100 * inner_share:.2f} %")
print(f"shift threshold eps_v-eps_c: 2p {eps_p[2] - eps_p[0]:.4f},"
      f" 3p {eps_p[2] - eps_p[1]:.4f} hartree")
for a, coef in zip(exponents, A):
    print(f"model potential: alpha = {a:.1f} bohr^-2, A = {coef:.5f}")
print(f"sum of A = {A.sum():.5f}")
print(f"largest fit error of r*V = {fit_error:.4f} hartree bohr")
print(f"Huzinaga-Cantu 4p energy = {eps_hc:.5f} hartree")
print("Huzinaga-Cantu 4p nodes =",
      ", ".join(f"{q:.4f}" for q in nodes(mcp4p)), "bohr")
print(f"multipliers: |2p| {abs(lam[0]):.3e}, |3p| {abs(lam[1]):.3e} hartree")
print(f"flipped core levels = {block_c.min():.4f}, {block_c.max():.4f} hartree")
for factor, B, leak, error, z in shift_rows:
    print(f"shift factor {factor}: B(2p) = {B[0]:.3f}, B(3p) = {B[1]:.3f} hartree")
    print(f"  leak: |2p| {abs(leak[0]):.2e}, |3p| {abs(leak[1]):.2e}")
    print(f"  energy error at fixed F = {error:.2e} hartree, zeta = {z * TO_CM:.2f} cm^-1")
print(f"Kerker matching radius = {rc:.4f} bohr")
print(f"Kerker 4p energy = {eps_ps:.5f} hartree")
for name, vec in (("reference", ref4p), ("Huzinaga-Cantu", mcp4p),
                  ("Kerker", pseudo), ("Kerker orthogonalized", restored)):
    print(f"{name}: nodes = {len(nodes(vec))},"
          f" <r^-3> = {inverse_cube(vec):.4f} bohr^-3")
    print(f"  zeta = {zeta(vec):.4e} hartree,"
          f" splitting = {1.5 * zeta(vec) * TO_CM:.1f} cm^-1")
print("all assertions hold")
```

It prints:

```
Ga: Z = 31, core electrons = 28, valence = 3
grid: 139 interior points, outer radius 40 bohr
total energy = -1919.0859 hartree
virial ratio -E/T = 1.0000000
reference energy 2p = -40.03094 hartree
reference energy 3p = -3.53208 hartree
reference energy 4p = -0.07062 hartree
reference 4p nodes = 0.2362, 0.8765 bohr
<dV/dr> for 4p = 6.88982 hartree/bohr
share of <r^-3> inside outermost node = 98.20 %
shift threshold eps_v-eps_c: 2p 39.9603, 3p 3.4615 hartree
model potential: alpha = 0.3 bohr^-2, A = 0.02265
model potential: alpha = 0.9 bohr^-2, A = 0.93418
model potential: alpha = 2.7 bohr^-2, A = 1.61214
model potential: alpha = 8.1 bohr^-2, A = 2.21470
model potential: alpha = 24.3 bohr^-2, A = 1.33872
model potential: alpha = 72.9 bohr^-2, A = 0.90686
model potential: alpha = 218.7 bohr^-2, A = 1.57844
model potential: alpha = 656.1 bohr^-2, A = -0.67852
model potential: alpha = 1968.3 bohr^-2, A = 1.40417
sum of A = 9.33333
largest fit error of r*V = 0.4908 hartree bohr
Huzinaga-Cantu 4p energy = -0.06886 hartree
Huzinaga-Cantu 4p nodes = 0.2362, 0.8763 bohr
multipliers: |2p| 4.003e-04, |3p| 5.369e-04 hartree
flipped core levels = 3.5289, 40.0248 hartree
shift factor 2: B(2p) = 80.062, B(3p) = 7.064 hartree
  leak: |2p| 9.97e-06, |3p| 1.49e-04
  energy error at fixed F = -8.40e-08 hartree, zeta = 572.62 cm^-1
shift factor 20: B(2p) = 800.619, B(3p) = 70.642 hartree
  leak: |2p| 5.26e-07, |3p| 7.99e-06
  energy error at fixed F = -4.50e-09 hartree, zeta = 573.71 cm^-1
Kerker matching radius = 2.5487 bohr
Kerker 4p energy = -0.07054 hartree
reference: nodes = 2, <r^-3> = 3.4449 bohr^-3
  zeta = 2.6415e-03 hartree, splitting = 869.6 cm^-1
Huzinaga-Cantu: nodes = 2, <r^-3> = 3.4095 bohr^-3
  zeta = 2.6143e-03 hartree, splitting = 860.7 cm^-1
Kerker: nodes = 0, <r^-3> = 0.0884 bohr^-3
  zeta = 1.4671e-05 hartree, splitting = 4.8 cm^-1
Kerker orthogonalized: nodes = 2, <r^-3> = 2.5397 bohr^-3
  zeta = 1.9387e-03 hartree, splitting = 638.3 cm^-1
all assertions hold
```
